**Inversion symmetry and the Bloch moment of a 180° wall**

Under inversion about the wall centre, $(I\mathbf P)(x)=-\mathbf P(-x)$, where $x$ is the distance along the wall normal; a wall that preserves $I$ has odd components and no net moment $\int P_s\,dx$. The components $P_n$, $P_s$ and $P_z$ lie along the normal, the in-plane Bloch direction and the polar axis. The program asserts the inversion parity of sample energy terms, the angular law of the rotated flexocoupling, the Ising profile and energy, and the transverse eigenvalues and their threshold without flexocoupling. It also asserts that a wall relaxed from an asymmetric start becomes odd in the stable case, and that $P_s$ vanishes when the normal lies along a cube axis. In the unstable case it asserts two Bloch walls related by inversion, with lower energy than the symmetric stationary wall. The output shows a peak $|P_s|$ of 3.5 µC/cm² without a net moment in the stable case, and moments of ±34.5 µC/cm² nm in the unstable one. It also gives the mesh shifts and estimates the effects of a stray field, of thermal motion in the softest mode alone, and of sampling the wall on discrete planes. The discrete-plane values depend on where the local energy and the strain coupling are evaluated, and the 0.40 nm spacing is typical of cube-face planes, not of lattice planes near the 22.5° wall. The parameters are round model values, not a calculation of a particular material.

## Numerical check

```python
"""
RESULT UNDER TEST
A 180 degree Ising wall in a centrosymmetric parent is invariant under
(I P)(x) = -P(-x). Components preserving I are odd and have no net moment.
A net Bloch moment requires inversion to be broken, spontaneously or by a bias.

Components: n = wall normal, s = in-plane Bloch direction, z = polar axis.
P0 = domain polarization, U = barrier density, G = gradient coefficient,
w = wall half-width, kappa_d/kappa_w = transverse stiffness in domain/at centre.
Scaled variables: t = x/w, p = P/P0, energy per area / (U w).
Only the normal strain is retained, with electrostrictive coupling to Pz^2 alone;
it has been eliminated from the energy.
U and the diagonal gradient coefficients include its renormalizations.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0, k as k_boltzmann
from scipy.linalg import cho_factor, cho_solve, eigh, eigh_tridiagonal, LinAlgError

# Round model inputs, SI units
P0, U, G = 0.75, 1.0e8, 1.0e-10
kappa_d, kappa_stable, kappa_broken = 1.0e9, -4.0e8, -8.0e8
quartic, eps_background = 4.0e9, 7.0
q_strict, c_elastic = 1.0e10, 2.0e11
F11, F12, F44 = 1.0, 4.0, 0.5
theta = np.pi / 8
stray_field, temperature = 1.0e6, 300.0
patch_side, plane_spacing = 10e-9, 0.4e-9
w = P0 * np.sqrt(G / (2 * U))
stiff_scale = P0**2 / U


def rotated_flexo(angle):
    """Return F_nnnn and F_nnns by explicit rotation of the cubic tensor."""
    delta = np.eye(3)
    tensor = F12 * np.einsum('ij,kl->ijkl', delta, delta)
    tensor += F44 * (np.einsum('ik,jl->ijkl', delta, delta)
                     + np.einsum('il,jk->ijkl', delta, delta))
    for axis in range(3):
        tensor[axis, axis, axis, axis] += F11 - F12 - 2 * F44
    n = np.array([np.cos(angle), np.sin(angle), 0])
    s = np.array([-np.sin(angle), np.cos(angle), 0])
    return (np.einsum('ijkl,i,j,k,l', tensor, n, n, n, n),
            np.einsum('ijkl,i,j,k,l', tensor, n, n, n, s))


def parameters(kappa_w, angle=theta, field=0.0, flexo=True):
    fn, fs = rotated_flexo(angle) if flexo else (0.0, 0.0)
    coupling = q_strict * P0**3 / (c_elastic * w * U)
    return dict(kd=kappa_d * stiff_scale, kw=kappa_w * stiff_scale,
                beta=quartic * P0**4 / U,
                kn=stiff_scale / (epsilon_0 * eps_background),
                hn=coupling * fn, hs=coupling * fs,
                cross=fn * fs * P0**2 / (c_elastic * w**2 * U),
                bias=field * P0 / U)


def make_grid(step, count):
    return step * (np.arange(count) - (count - 1) / 2)


def site_weights(t):
    weights = np.full(len(t), t[1] - t[0])
    weights[[0, -1]] /= 2
    return weights


def energy(v, t, a):
    dt, weights = t[1] - t[0], site_weights(t)
    n, s, z = v.T
    d = np.diff(v, axis=0) / dt
    m = 1 - z**2
    link_m = (m[1:] + m[:-1]) / 2
    links = np.sum(d**2, axis=1) + (a['hn'] * d[:, 0] + a['hs'] * d[:, 1]) * link_m
    links = links - a['cross'] * d[:, 0] * d[:, 1]
    sites = m**2 + 0.5 * (a['kw'] + (a['kd'] - a['kw']) * z**2) * s**2
    sites = sites + a['beta'] * s**4 / 4 + a['kn'] * n**2 / 2 - a['bias'] * s
    return dt * np.sum(links) + np.sum(weights * sites)


def gradient(v, t, a):
    dt, weights = t[1] - t[0], site_weights(t)
    n, s, z = v.T
    d = np.diff(v, axis=0) / dt
    m = 1 - z**2
    link_m = (m[1:] + m[:-1]) / 2
    flux = 2 * d
    flux[:, 0] += a['hn'] * link_m - a['cross'] * d[:, 1]
    flux[:, 1] += a['hs'] * link_m - a['cross'] * d[:, 0]
    g = np.zeros_like(v)
    g[1:] += flux
    g[:-1] -= flux
    drive = a['hn'] * d[:, 0] + a['hs'] * d[:, 1]
    g[1:, 2] -= dt * drive * z[1:]
    g[:-1, 2] -= dt * drive * z[:-1]
    dk = a['kd'] - a['kw']
    g[:, 0] += weights * a['kn'] * n
    g[:, 1] += weights * ((a['kw'] + dk * z**2) * s + a['beta'] * s**3 - a['bias'])
    g[:, 2] += weights * (-4 * z * m + dk * z * s**2)
    return g


def hessian(v, t, a):
    """Complex-step derivative of the gradient, with nearest-node coupling."""
    count = len(t)
    h = np.zeros((count, 3, count, 3))
    rows = np.arange(count)
    for offset in range(3):
        owners = rows - ((rows - offset + 1) % 3 - 1)
        valid = (owners >= 0) & (owners < count)
        for component in range(3):
            trial = v.astype(complex)
            trial[offset::3, component] += 1e-30j
            response = gradient(trial, t, a).imag / 1e-30
            h[rows[valid], :, owners[valid], component] = response[valid]
    return h.reshape(3 * count, 3 * count)


def invert(v):
    return -v[::-1]


def free_variables(t, fix_centre=True):
    free = np.ones((len(t), 3), dtype=bool)
    free[[0, -1], 2] = False
    if fix_centre and len(t) % 2:
        free[len(t) // 2, 2] = False
    return free.ravel()


def relax(t, a, start, symmetric=False):
    """Damped Newton descent; the fixed zero of Pz only chooses wall position."""
    v = start.copy()
    v[[0, -1], 2] = [-1, 1]
    if len(t) % 2:
        v[len(t) // 2, 2] = 0
    if symmetric:
        v = (v + invert(v)) / 2
    dt, free = t[1] - t[0], free_variables(t)
    size = 3 * len(t)
    penalty = np.zeros((size, size))
    if symmetric:
        reflection = -np.eye(size).reshape(len(t), 3, size)[::-1].reshape(size, size)
        penalty = 50 * dt * (np.eye(size) - reflection)
    damping, current = dt, energy(v, t, a)
    h, g = hessian(v, t, a) + penalty, gradient(v, t, a).ravel()
    for _ in range(300):
        if np.max(np.abs(g[free])) < 1e-11:
            return v
        matrix = h[np.ix_(free, free)].copy()
        matrix.flat[::matrix.shape[0] + 1] += damping
        accepted = False
        try:
            step = np.zeros(size)
            step[free] = cho_solve(cho_factor(matrix), -g[free])
            trial = v + step.reshape(v.shape)
            if symmetric:
                trial = (trial + invert(trial)) / 2
            new = energy(trial, t, a)
            accepted = new <= current + 1e-12
        except LinAlgError:
            pass
        if accepted:
            v, current = trial, new
            damping *= 0.2
            h, g = hessian(v, t, a) + penalty, gradient(v, t, a).ravel()
        else:
            damping = max(4 * damping, 1e-3 * dt)
    raise AssertionError('wall relaxation did not converge')


def seed(t, amplitude, shift):
    bump = np.exp(-(t - shift)**2)
    return np.column_stack((0.03 * bump, amplitude * bump,
                            np.tanh(t) + 0.08 * t * bump))


def moment(v, t):
    return np.sum(site_weights(t) * v[:, 1])


def half_moment(v, t):
    half = len(t) // 2
    return np.trapezoid(v[half:, 1], t[half:]) if hasattr(np, 'trapezoid') \
        else np.trapz(v[half:, 1], t[half:])


# Strain elimination, starting from its quadratic energy
e, c, q, f, x2, slope = sp.symbols('e c q f x2 slope')
strain_energy = c * e**2 / 2 - q * e * x2 - f * e * slope
e_min = sp.solve(sp.diff(strain_energy, e), e)[0]
reduced = sp.expand(strain_energy.subs(e, e_min))
assert sp.simplify(sp.diff(reduced, x2, slope) + q * f / c) == 0

# Tensor rotation against the angular law
for angle in (0.0, 0.2, theta, np.pi / 4, 1.1):
    law = -(F11 - F12 - 2 * F44) * np.sin(4 * angle) / 4
    assert abs(rotated_flexo(angle)[1] - law) < 1e-12

# Inversion parity of energy terms, using an asymmetric field
t = make_grid(1 / 16, 257)
test_field = seed(t, 0.3, 0.5)
test_field[:, 2] += 0.2 * np.exp(-(t + 0.7)**2)


def integrated_terms(v):
    s, z = v[:, 1], v[:, 2]
    ds, dz = np.gradient(s, t), np.gradient(z, t)
    return np.array([np.sum(y) * (t[1] - t[0]) for y in
                     (s, s**2, s * dz, z**2 * ds, s * ds**2)])


original_terms = integrated_terms(test_field)
inverted_terms = integrated_terms(invert(test_field))
orders = np.array([1, 2, 3, 4, 5])  # polarization factors plus derivatives
assert np.min(np.abs(original_terms)) > 1e-4
assert np.allclose(inverted_terms, (-1.0)**orders * original_terms, atol=1e-11)
stable = parameters(kappa_stable)
broken = parameters(kappa_broken)
biased = parameters(kappa_stable, field=stray_field)
assert abs(energy(test_field, t, stable)
           - energy(invert(test_field), t, stable)) < 1e-10
assert abs(energy(test_field, t, biased)
           - energy(invert(test_field), t, biased)) > 1e-4

# Gradient against the energy definition
direction = np.column_stack((np.exp(-t**2), t * np.exp(-t**2), np.exp(-(t - 1)**2)))
finite = (energy(test_field + 1e-5 * direction, t, stable)
          - energy(test_field - 1e-5 * direction, t, stable)) / 2e-5
assert np.isclose(finite, np.sum(gradient(test_field, t, stable) * direction), rtol=1e-6)

# The prescribed domains are the lowest uniform states in both examples
z_grid, s_grid = np.meshgrid(np.linspace(0, 1.5, 151), np.linspace(0, 1.5, 151))
for a in (stable, broken):
    local = (1 - z_grid**2)**2 + a['beta'] * s_grid**4 / 4
    local += 0.5 * (a['kw'] + (a['kd'] - a['kw']) * z_grid**2) * s_grid**2
    assert np.min(local) > -1e-12

# Ising profile and energy from minimization
ising = relax(t, parameters(kappa_stable, flexo=False), seed(t, 0.3, 0.5))
ising_energy = energy(ising, t, parameters(kappa_stable, flexo=False))
assert np.max(np.abs(ising[:, 2] - np.tanh(t))) < 2e-3
assert np.isclose(ising_energy, 8 / 3, rtol=3e-3)
assert np.max(np.abs(ising[:, :2])) < 1e-8

# Transverse eigenvalues from diagonalization
def transverse_levels(kw):
    line = np.linspace(-15, 15, 3001)
    dt = line[1] - line[0]
    diagonal = 4 / dt**2 + stable['kd'] - (stable['kd'] - kw) / np.cosh(line)**2
    return eigh_tridiagonal(diagonal, np.full(len(line) - 1, -2 / dt**2),
                            select='i', select_range=(0, 1))


def nu_value(kw):
    return (-1 + np.sqrt(1 + 2 * (stable['kd'] - kw))) / 2


level_output = []
for a in (stable, broken):
    levels, modes = transverse_levels(a['kw'])
    nu = nu_value(a['kw'])
    assert np.allclose(levels, a['kd'] - 2 * np.array([nu, nu - 1])**2, atol=2e-3)
    assert np.max(np.abs(modes[:, 0] - modes[::-1, 0])) < 1e-7
    assert np.max(np.abs(modes[:, 1] + modes[::-1, 1])) < 1e-7
    level_output.append(levels[0])
nu_critical = np.sqrt(stable['kd'] / 2)
kw_critical = stable['kd'] - 2 * nu_critical * (nu_critical + 1)
assert abs(transverse_levels(kw_critical)[0][0]) < 2e-3

# Symmetry-preserving minimum reached from an asymmetric start
odd_wall = relax(t, stable, seed(t, 0.3, 0.5))
assert np.max(np.abs(odd_wall - invert(odd_wall))) < 1e-8
assert abs(moment(odd_wall, t)) < 1e-8
assert np.max(np.abs(odd_wall[:, 1])) > 0.01
normal_local = stable['hn'] * 4 / (3 * np.sqrt(3) * stable['kn'])
normal_peak = np.max(np.abs(odd_wall[:, 0]))
# The local estimate omits gradient and cross-component corrections.
assert np.isclose(normal_peak, normal_local, rtol=0.25)
axis_wall = relax(t, parameters(kappa_stable, angle=0), seed(t, 0.3, 0.5))
assert np.max(np.abs(axis_wall[:, 1])) < 1e-8
assert np.max(np.abs(axis_wall[:, 0])) > 1e-3

free = free_variables(t, fix_centre=False)
mode_values, mode_vectors = eigh(hessian(odd_wall, t, stable)[np.ix_(free, free)],
                                 subset_by_index=[0, 1])
assert abs(mode_values[0]) < 1e-7 and mode_values[1] > 1e-4
soft_mode = np.zeros(3 * len(t))
soft_mode[free] = mode_vectors[:, 1]
soft_mode = soft_mode.reshape(-1, 3)
assert np.max(np.abs(soft_mode + invert(soft_mode))) < 1e-6

# Spontaneously broken pair and the symmetric stationary wall
bloch_plus = relax(t, broken, seed(t, 0.3, 0.5))
bloch_minus = relax(t, broken, seed(t, -0.2, -0.3))
symmetric_wall = relax(t, broken, odd_wall, symmetric=True)
assert moment(bloch_plus, t) > 0.1 and moment(bloch_minus, t) < -0.1
assert np.max(np.abs(bloch_minus - invert(bloch_plus))) < 1e-6
assert np.max(np.abs(gradient(bloch_plus, t, broken)[1:-1])) < 1e-7
assert np.max(np.abs(gradient(symmetric_wall, t, broken)[1:-1])) < 1e-9
symmetric_hessian = hessian(symmetric_wall, t, broken)[np.ix_(free, free)]
assert eigh(symmetric_hessian, eigvals_only=True, subset_by_index=[0, 0])[0] < -1e-4
energy_gain = energy(symmetric_wall, t, broken) - energy(bloch_plus, t, broken)
assert energy_gain > 1e-4

# Mesh convergence
coarse_t = make_grid(1 / 8, 129)
coarse_odd = relax(coarse_t, stable, seed(coarse_t, 0.3, 0.5))
coarse_bloch = relax(coarse_t, broken, seed(coarse_t, 0.3, 0.5))
half_shift = abs(half_moment(coarse_odd, coarse_t) / half_moment(odd_wall, t) - 1)
bloch_shift = abs(moment(coarse_bloch, coarse_t) / moment(bloch_plus, t) - 1)
assert half_shift < 0.03 and bloch_shift < 0.03

# Stray field, thermal motion and discrete-plane estimates
field_wall = relax(t, biased, odd_wall)
field_excess = np.sum(site_weights(t) * (field_wall[:, 1] - field_wall[0, 1]))
assert field_excess > 1e-4
thermal_coordinate = np.sqrt(k_boltzmann * temperature
                             / (U * w * patch_side**2 * mode_values[1]))
thermal_moment = thermal_coordinate * abs(moment(soft_mode, t))
thermal_peak = thermal_coordinate * np.max(np.abs(soft_mode[:, 1]))
plane_results = []
for count in (25, 24):
    planes = make_grid(plane_spacing / w, count)
    wall = relax(planes, stable, seed(planes, 0.0, 0.0), symmetric=True)
    plane_results.append((energy(wall, planes, stable), np.max(np.abs(wall[:, 1]))))

# Numerical output
to_p, to_m, to_energy = 100 * P0, 100 * P0 * w * 1e9, U * w * 1000
fn, fs = rotated_flexo(theta)
print(f'Domain polarization P0: {to_p:.1f} uC/cm2')
print(f'Barrier density U: {U/1e6:.1f} MJ/m3')
print(f'Gradient coefficient G: {G:.2e} J m3/C2')
print(f'Domain transverse stiffness: {kappa_d/1e9:.2f} 10^9 m/F')
print(f'Centre stiffness, stable/broken: {kappa_stable/1e9:.2f} / {kappa_broken/1e9:.2f} 10^9 m/F')
print(f'Transverse quartic coefficient: {quartic:.2e} J m5/C4')
print(f'Background relative permittivity: {eps_background:.1f} (no unit)')
print(f'Electrostriction coefficient q: {q_strict:.2e} J m/C2')
print(f'Elastic stiffness c: {c_elastic/1e9:.1f} GPa')
print(f'Flexocoupling F11, F12, F44: {F11:.1f}, {F12:.1f}, {F44:.1f} V')
print(f'Wall angle: {np.degrees(theta):.1f} degree')
print(f'Rotated flexocoupling F_nnnn, F_nnns: {fn:.3f}, {fs:.3f} V')
print(f'Ising half-width w: {w*1e9:.4f} nm')
print(f'Ising energy, formula: {8*to_energy/3:.2f} mJ/m2')
print(f'Ising energy, minimized: {ising_energy*to_energy:.2f} mJ/m2')
print(f'Mode exponent nu, stable/broken: {nu_value(stable["kw"]):.4f} / {nu_value(broken["kw"]):.4f} (no unit)')
print(f'Lowest transverse stiffness without flexocoupling, stable: {level_output[0]/stiff_scale/1e9:.4f} 10^9 m/F')
print(f'Lowest transverse stiffness without flexocoupling, broken: {level_output[1]/stiff_scale/1e9:.4f} 10^9 m/F')
print(f'Critical centre stiffness without flexocoupling: {kw_critical/stiff_scale/1e9:.4f} 10^9 m/F')
print(f'Odd wall, peak |Ps|: {np.max(np.abs(odd_wall[:,1]))*to_p:.3f} uC/cm2')
print(f'Odd wall, peak |Pn|: {normal_peak*to_p:.3f} uC/cm2')
print(f'Local estimate of peak |Pn|: {normal_local*to_p:.3f} uC/cm2')
print(f'Odd wall, right-half Ps moment: {half_moment(odd_wall,t)*to_m:.4f} uC/cm2 nm')
print(f'Odd wall, magnitude of net Ps moment: {abs(moment(odd_wall,t))*to_m:.1e} uC/cm2 nm')
for distance in (-1.0, -0.5, 0.0, 0.5, 1.0):
    values = [np.interp(distance * 1e-9 / w, t, odd_wall[:, j]) * to_p for j in range(3)]
    values = [0.0 if abs(value) < 1e-7 else value for value in values]
    print(f'Odd wall at x={distance:.1f} nm: Pn={values[0]:.3f}, Ps={values[1]:.3f}, Pz={values[2]:.3f} uC/cm2')
print(f'Bloch wall, peak |Ps|: {np.max(np.abs(bloch_plus[:,1]))*to_p:.3f} uC/cm2')
print(f'Bloch pair, net Ps moments: {moment(bloch_plus,t)*to_m:.4f} / {moment(bloch_minus,t)*to_m:.4f} uC/cm2 nm')
print(f'Energy gain by breaking inversion: {energy_gain*to_energy:.4f} mJ/m2')
print(f'Mesh steps, coarse/fine: {w*1e9/8:.4f} / {w*1e9/16:.4f} nm')
print(f'Mesh shift of odd half-moment: {100*half_shift:.3f} percent')
print(f'Mesh shift of Bloch moment: {100*bloch_shift:.3f} percent')
print(f'Stray transverse field: {stray_field/1e8:.3f} MV/cm')
print(f'Field-induced excess wall moment: {field_excess*to_m:.4f} uC/cm2 nm')
print(f'Thermal patch: {patch_side*1e9:.1f} nm square at {temperature:.1f} K')
print(f'Softest-mode thermal rms peak Ps: {thermal_peak*to_p:.3f} uC/cm2')
print(f'Softest-mode thermal rms moment: {thermal_moment*to_m:.4f} uC/cm2 nm')
print(f'Assumed lattice-plane spacing: {plane_spacing*1e9:.2f} nm')
print(f'Plane-centred minus between-plane energy: {(plane_results[0][0]-plane_results[1][0])*to_energy:.4g} mJ/m2')
print(f'Discrete peak |Ps|, on/between planes: {plane_results[0][1]*to_p:.3f} / {plane_results[1][1]*to_p:.3f} uC/cm2')
print('all assertions hold')
```

It prints:

```
Domain polarization P0: 75.0 uC/cm2
Barrier density U: 100.0 MJ/m3
Gradient coefficient G: 1.00e-10 J m3/C2
Domain transverse stiffness: 1.00 10^9 m/F
Centre stiffness, stable/broken: -0.40 / -0.80 10^9 m/F
Transverse quartic coefficient: 4.00e+09 J m5/C4
Background relative permittivity: 7.0 (no unit)
Electrostriction coefficient q: 1.00e+10 J m/C2
Elastic stiffness c: 200.0 GPa
Flexocoupling F11, F12, F44: 1.0, 4.0, 0.5 V
Wall angle: 22.5 degree
Rotated flexocoupling F_nnnn, F_nnns: 2.000, 1.000 V
Ising half-width w: 0.5303 nm
Ising energy, formula: 141.42 mJ/m2
Ising energy, minimized: 141.40 mJ/m2
Mode exponent nu, stable/broken: 1.5463 / 1.8049 (no unit)
Lowest transverse stiffness without flexocoupling, stable: 0.1498 10^9 m/F
Lowest transverse stiffness without flexocoupling, broken: -0.1583 10^9 m/F
Critical centre stiffness without flexocoupling: -0.5963 10^9 m/F
Odd wall, peak |Ps|: 3.539 uC/cm2
Odd wall, peak |Pn|: 0.489 uC/cm2
Local estimate of peak |Pn|: 0.506 uC/cm2
Odd wall, right-half Ps moment: -3.1643 uC/cm2 nm
Odd wall, magnitude of net Ps moment: 9.7e-09 uC/cm2 nm
Odd wall at x=-1.0 nm: Pn=0.115, Ps=1.605, Pz=-71.765 uC/cm2
Odd wall at x=-0.5 nm: Pn=0.443, Ps=3.490, Pz=-55.236 uC/cm2
Odd wall at x=0.0 nm: Pn=0.000, Ps=0.000, Pz=0.000 uC/cm2
Odd wall at x=0.5 nm: Pn=-0.443, Ps=-3.490, Pz=55.236 uC/cm2
Odd wall at x=1.0 nm: Pn=-0.115, Ps=-1.605, Pz=71.765 uC/cm2
Bloch wall, peak |Ps|: 28.002 uC/cm2
Bloch pair, net Ps moments: 34.5190 / -34.5190 uC/cm2 nm
Energy gain by breaking inversion: 2.2906 mJ/m2
Mesh steps, coarse/fine: 0.0663 / 0.0331 nm
Mesh shift of odd half-moment: 0.360 percent
Mesh shift of Bloch moment: 0.107 percent
Stray transverse field: 0.010 MV/cm
Field-induced excess wall moment: 1.0033 uC/cm2 nm
Thermal patch: 10.0 nm square at 300.0 K
Softest-mode thermal rms peak Ps: 1.795 uC/cm2
Softest-mode thermal rms moment: 2.2360 uC/cm2 nm
Assumed lattice-plane spacing: 0.40 nm
Plane-centred minus between-plane energy: 0.508 mJ/m2
Discrete peak |Ps|, on/between planes: 2.897 / 2.691 uC/cm2
all assertions hold
```
